# Core-level absorption edge of a finite metal from Slater determinants: a numerical check

```python
"""X-ray absorption edge of a finite tight-binding metal with a sudden core hole.

Result under test: the lowest absorption line of an N-site chain has weight
W0 ~ N**(-beta), beta = (1-g)**2 + g**2, g = delta/pi, and the bulk edge is
A(omega) ~ omega**(-alpha), alpha = 1 - beta.
delta : phase shift at the Fermi level made by the core-hole well
HOP   : hopping energy t (eV);  WELL : depth V of the well on the end site (eV)
spacing : level spacing at the Fermi level, 2*pi*t/(N+1), half-filled band
The absorbed electron enters the end site with one spin; the other spin only
relaxes.  Energies are in eV, omega is counted from the lowest line.
"""
import itertools
import math
import numpy as np
from scipy import constants, integrate, special
from scipy.linalg import eigh_tridiagonal, solve

HOP, WELL = 3.5, 3.0
SIZES = (100, 200, 400, 800, 1600)
N_MAX = 24


def orbitals(sites, well):
    diagonal = np.zeros(sites)
    diagonal[0] = -well
    return eigh_tridiagonal(diagonal, -HOP * np.ones(sites - 1))


def phase_shift(k, well):
    return np.arctan2(well * np.sin(k), HOP - well * np.cos(k))


def overlap_matrices(sites, filled, well):
    """Rows: final orbitals. Columns: filled initial orbitals (+ end site)."""
    e_init, c_init = orbitals(sites, 0.0)
    e_fin, c_fin = orbitals(sites, well)
    relaxed = c_fin.T @ c_init[:, :filled]
    added = np.column_stack([relaxed, c_fin[0]])
    return e_init, e_fin, added, relaxed


def determinant_weight(matrix, levels):
    return math.exp(2 * np.linalg.slogdet(matrix[levels])[1])


def product_weight(e_init, e_fin, filled, levels, well):
    """Line weight from level distances only."""
    mask = np.zeros(len(e_fin), dtype=bool)
    mask[levels] = True

    def log_gaps(x, y):
        return np.log(np.abs(x[:, None] - y[None, :])).sum()
    low, high = e_init[:filled], e_init[filled:]
    occ, emp = e_fin[mask], e_fin[~mask]
    log_w = (log_gaps(occ, high) + log_gaps(low, emp)
             - log_gaps(occ, emp) - log_gaps(low, high))
    return math.exp(log_w) / well ** (len(occ) - filled)


def partitions(n, largest):
    if n == 0:
        yield ()
    for first in range(min(n, largest), 0, -1):
        for rest in partitions(n - first, first):
            yield (first,) + rest


def particles_and_holes(part):
    """Particle and hole distances from the Fermi level for one partition."""
    conj = [sum(x > i for x in part) for i in range(part[0])]
    rank = sum(x > i for i, x in enumerate(part))
    return (np.array([part[i] - i - 1 for i in range(rank)]),
            np.array([conj[i] - i - 1 for i in range(rank)]))


EXCITATIONS = [[particles_and_holes(p) for p in partitions(n, n)]
               for n in range(1, N_MAX + 1)]


def shake_series(matrix, occupied, n_max):
    """Summed weight of excitations of n level steps, relative to n = 0."""
    ratio = solve(matrix[:occupied].T, matrix[occupied:occupied + n_max].T).T
    series = [1.0]
    for group in EXCITATIONS[:n_max]:
        series.append(sum(
            np.linalg.det(ratio[np.ix_(p, occupied - 1 - h)]) ** 2
            for p, h in group))
    return np.array(series)


# ---- Slater determinants against a full many-electron calculation ----------
small, half = 6, 3
lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
annihilate = []
for site in range(small):
    op = np.eye(1)
    for j in range(small):
        op = np.kron(op, parity if j < site else lower if j == site
                     else np.eye(2))
    annihilate.append(op)
number = np.rint(np.diag(sum(c.T @ c for c in annihilate))).astype(int)
h_many = sum(-HOP * (annihilate[j].T @ annihilate[j + 1]
                     + annihilate[j + 1].T @ annihilate[j])
             for j in range(small - 1))
h_hole = h_many - WELL * annihilate[0].T @ annihilate[0]
sec, sec_up = np.where(number == half)[0], np.where(number == half + 1)[0]
start = np.linalg.eigh(h_many[np.ix_(sec, sec)])[1][:, 0]
end = np.linalg.eigh(h_hole[np.ix_(sec, sec)])[1][:, 0]
end_up = np.linalg.eigh(h_hole[np.ix_(sec_up, sec_up)])[1][:, 0]
fock_added = (end_up @ annihilate[0].T[np.ix_(sec_up, sec)] @ start) ** 2
fock_relaxed = (end @ start) ** 2
_, _, added, relaxed = overlap_matrices(small, half, WELL)
slater_added = determinant_weight(added, np.arange(half + 1))
slater_relaxed = determinant_weight(relaxed, np.arange(half))
assert abs(fock_added - slater_added) < 1e-10
assert abs(fock_relaxed - slater_relaxed) < 1e-10
total = sum(np.linalg.det(added[list(s)]) ** 2
            for s in itertools.combinations(range(small), half + 1))
assert abs(total - 0.5) < 1e-10   # empty half of the end site

# ---- three routes to excited lines: determinant, product, row replacement --
sites, filled = 60, 30
e_init, e_fin, added, relaxed = overlap_matrices(sites, filled, WELL)
for matrix, occ in ((added, filled + 1), (relaxed, filled)):
    series = shake_series(matrix, occ, 4)
    by_det, by_product = np.zeros(5), np.zeros(5)
    for top in itertools.combinations(range(occ - 4, occ + 4), 4):
        step = sum(top) - sum(range(occ - 4, occ))
        if step <= 4:
            levels = np.array(list(range(occ - 4)) + list(top))
            by_det[step] += determinant_weight(matrix, levels)
            by_product[step] += product_weight(e_init, e_fin, filled,
                                               levels, WELL)
    assert np.allclose(by_det, by_product, rtol=1e-7)
    assert np.allclose(by_det / by_det[0], series, rtol=1e-7)

# ---- main example -----------------------------------------------------------
delta = float(phase_shift(np.pi / 2, WELL))
g = delta / np.pi
beta = (1 - g) ** 2 + g ** 2
alpha = 1 - beta
fumi = -2 / np.pi * integrate.quad(
    lambda k: phase_shift(k, WELL) * 2 * HOP * np.sin(k), 0, np.pi / 2)[0]
data = {}
for sites in SIZES:
    filled = sites // 2
    e_init, e_fin, added, relaxed = overlap_matrices(sites, filled, WELL)
    w_add = determinant_weight(added, np.arange(filled + 1))
    w_rel = determinant_weight(relaxed, np.arange(filled))
    row = dict(add=w_add, rel=w_rel, line=w_add * w_rel,
               orbital=added[filled, -1] ** 2,
               spacing=2 * np.pi * HOP / (sites + 1),
               edge=e_fin[:filled + 1].sum() + e_fin[:filled].sum()
               - 2 * e_init[:filled].sum())
    if sites >= 800:
        row["series"] = np.convolve(
            shake_series(added, filled + 1, N_MAX),
            shake_series(relaxed, filled, N_MAX))[:N_MAX + 1]
    data[sites] = row
index = np.arange(sites // 4, 3 * sites // 4)
k_fin = np.arccos(-e_fin[index] / (2 * HOP))
assert np.allclose(np.pi * (index + 1) - k_fin * (sites + 1),
                   phase_shift(k_fin, WELL), atol=1e-7)


def running(key, n_small, n_large):
    return (-math.log(data[n_large][key] / data[n_small][key])
            / math.log((n_large + 1) / (n_small + 1)))


# tolerances below cover corrections of order log(N)/N at N about 1000
assert abs(running("add", 800, 1600) - (1 - g) ** 2) < 5e-3
assert abs(running("rel", 800, 1600) - g ** 2) < 5e-3
assert abs(running("line", 800, 1600) - beta) < 5e-3
assert abs(running("orbital", 800, 1600) - 1) < 5e-3
big, mid = data[1600], data[800]
beta_energy = 2 * (big["edge"] - fumi) / big["spacing"]
assert abs(beta_energy - beta) < 5e-3

# other wells (one deep enough to bind a state) and another filling
other_cases = []
for well, parts in ((1.0, 2), (7.0, 2), (3.0, 4)):
    weights = []
    for sites in (800, 1600):
        filled = sites // parts
        e_init, e_fin = orbitals(sites, 0.0)[0], orbitals(sites, well)[0]
        weights.append([product_weight(e_init, e_fin, filled,
                                       np.arange(filled + s), well)
                        for s in (1, 0)])
    found = -np.log(np.array(weights[1]) / weights[0]) / np.log(1601 / 801)
    g_case = float(phase_shift(np.pi / parts, well)) / np.pi
    assert np.allclose(found, [(1 - g_case) ** 2, g_case ** 2], atol=6e-3)
    other_cases.append((well, parts, found.sum(),
                        (1 - g_case) ** 2 + g_case ** 2))

# shake-up series: remove a 1/N term (a log(N)/N part remains), then compare
# with linear band
limit_series = (1601 * big["series"] - 801 * mid["series"]) / 800
steps = np.arange(N_MAX + 1)
linear_series = special.binom(steps + beta - 1, steps)
assert np.allclose(limit_series[:7], linear_series[:7], rtol=1e-2)
density_mid = mid["line"] * mid["series"][12] / mid["spacing"]
density_big = big["line"] * big["series"][24] / big["spacing"]
assert abs(density_mid / density_big - 1) < 0.015
prefactor = {s: data[s]["line"] / (math.gamma(beta)
                                   * data[s]["spacing"] ** beta)
             for s in (800, 1600)}
assert abs(prefactor[800] / prefactor[1600] - 1) < 5e-3

# ---- size of neglected effects ---------------------------------------------
TEMPERATURE = 300.0
PHONON_FWHM, LIFETIME_FWHM, SPIN_ORBIT = 0.15, 0.03, 0.3   # rough, eV
thermal = constants.k * TEMPERATURE / constants.e
sigma = PHONON_FWHM / (2 * math.sqrt(2 * math.log(2)))
gamma_half = LIFETIME_FWHM / 2


def broadened_ratio(energy, kernel, top):
    """Broadened power law divided by the sharp one at the same energy."""
    value = integrate.quad(
        lambda y: kernel(energy - y ** (1 / beta)) / beta, 0, top ** beta,
        points=[energy ** beta], limit=400)[0]
    return value * energy ** alpha


def phonon_kernel(x):
    return math.exp(-x * x / (2 * sigma ** 2)) / (sigma
                                                  * math.sqrt(2 * math.pi))


def lifetime_kernel(x):
    return gamma_half / np.pi / (x * x + gamma_half ** 2)


def thermal_kernel(x):
    return 1 / (4 * thermal * math.cosh(x / (2 * thermal)) ** 2)


g_p = (1 - 2 * g) / 6
g_high = float(phase_shift(np.arccos(-1.0 / (2 * HOP)), WELL)) / np.pi
partner = 1.0 - SPIN_ORBIT
alpha_pair = alpha * (1 + 0.5 * partner ** (-alpha - 1)) / (
    1 + 0.5 * partner ** (-alpha))

# ---- output -----------------------------------------------------------------
print(f"hopping t = {HOP:.1f} eV, well V = {WELL:.1f} eV, "
      f"filled depth = {2 * HOP:.1f} eV")
print(f"phase shift = {delta:.4f} rad, g = {g:.4f}")
print(f"(1-g)^2 = {(1 - g) ** 2:.4f}, g^2 = {g * g:.4f}")
print(f"predicted beta = {beta:.4f}, alpha = {alpha:.4f}")
print(f"6-site check, added spin: Fock {fock_added:.8f}, "
      f"Slater {slater_added:.8f}")
print(f"6-site check, other spin: Fock {fock_relaxed:.8f}, "
      f"Slater {slater_relaxed:.8f}")
print(f"6-site total weight of added spin = {total:.6f}")
for s in SIZES:
    d = data[s]
    print(f"N={s}: spacing {d['spacing']:.5f} eV, added {d['add']:.6f}, "
          f"other {d['rel']:.6f}, W0 {d['line']:.6f}")
for a, b in zip(SIZES[:-1], SIZES[1:]):
    print(f"running exponents {a}->{b}: added {running('add', a, b):.4f}, "
          f"other {running('rel', a, b):.4f}, W0 {running('line', a, b):.4f}")
print(f"alpha from size scaling 800->1600 = "
      f"{1 - running('line', 800, 1600):.4f}")
print(f"single-orbital exponent 800->1600 = "
      f"{running('orbital', 800, 1600):.4f}")
for well, parts, found, expected in other_cases:
    print(f"V={well:.1f} eV, filling 1/{parts}: beta found {found:.4f}, "
          f"predicted {expected:.4f}")
for n in (1, 2, 3, 6):
    print(f"I_{n}/I_0: N=800 {mid['series'][n]:.4f}, N=1600 "
          f"{big['series'][n]:.4f}, limit {limit_series[n]:.4f}, "
          f"formula {linear_series[n]:.4f}")
print(f"alpha from first line ratio (limit) = {1 - limit_series[1]:.4f}")
omega = 24 * big["spacing"]
print(f"omega of step 24 at N=1600 = {omega:.4f} eV")
print(f"A there: N=800 {density_mid:.5f}, N=1600 {density_big:.5f} 1/eV")
print(f"prefactor C: N=800 {prefactor[800]:.5f}, N=1600 "
      f"{prefactor[1600]:.5f} eV^(-beta)")
print(f"C*omega^(-alpha) there = "
      f"{prefactor[1600] * omega ** (-alpha):.5f} 1/eV")
print(f"edge shift: N=1600 {big['edge']:.6f} eV, Fumi limit {fumi:.6f} eV")
print(f"beta from edge position, N=1600 = {beta_energy:.4f}")
print(f"p-channel phase shift from Friedel rest = {np.pi * g_p:.4f} rad")
print(f"alpha with p-channel screening = {alpha - 6 * g_p ** 2:.4f}")
print(f"alpha of a passive d-like channel = {-2 * g * g:.4f}")
print(f"edge formula with phase shift taken 1 eV above E_F (not the local exponent) = "
      f"{2 * g_high - 2 * g_high ** 2:.4f}")
print(f"kT at {TEMPERATURE:.0f} K = {thermal:.5f} eV, kT/filled depth = "
      f"{thermal / (2 * HOP):.5f}")
print(f"chain length with spacing = kT: "
      f"{2 * np.pi * HOP / thermal - 1:.0f} sites")
print(f"rough inputs: phonon FWHM {PHONON_FWHM} eV, lifetime FWHM "
      f"{LIFETIME_FWHM} eV, spin-orbit {SPIN_ORBIT} eV")
for e in (0.1, 1.0):
    print(f"broadened/sharp at {e:.1f} eV: phonon "
          f"{broadened_ratio(e, phonon_kernel, e + 1):.4f}, lifetime "
          f"{broadened_ratio(e, lifetime_kernel, 20.0):.4f}, thermal "
          f"{broadened_ratio(e, thermal_kernel, e + 1):.4f}")
print(f"apparent alpha at 1 eV, spin-orbit pair of pure power laws = {alpha_pair:.4f}")
print("all tests passed")
```

It prints:

```
hopping t = 3.5 eV, well V = 3.0 eV, filled depth = 7.0 eV
phase shift = 0.7086 rad, g = 0.2256
(1-g)^2 = 0.5998, g^2 = 0.0509
predicted beta = 0.6506, alpha = 0.3494
6-site check, added spin: Fock 0.35493584, Slater 0.35493584
6-site check, other spin: Fock 0.91979996, Slater 0.91979996
6-site total weight of added spin = 0.500000
N=100: spacing 0.21773 eV, added 0.079315, other 0.805188, W0 0.063863
N=200: spacing 0.10941 eV, added 0.052796, other 0.777728, W0 0.041061
N=400: spacing 0.05484 eV, added 0.035006, other 0.751020, W0 0.026291
N=800: spacing 0.02745 eV, added 0.023160, other 0.725126, W0 0.016794
N=1600: spacing 0.01374 eV, added 0.015304, other 0.700069, W0 0.010714
running exponents 100->200: added 0.5914, other 0.0504, W0 0.6418
running exponents 200->400: added 0.5950, other 0.0506, W0 0.6456
running exponents 400->800: added 0.5970, other 0.0507, W0 0.6478
running exponents 800->1600: added 0.5982, other 0.0508, W0 0.6490
alpha from size scaling 800->1600 = 0.3510
single-orbital exponent 800->1600 = 0.9996
V=1.0 eV, filling 1/2: beta found 0.8380, predicted 0.8385
V=7.0 eV, filling 1/2: beta found 0.5411, predicted 0.5436
V=3.0 eV, filling 1/4: beta found 0.5678, predicted 0.5673
I_1/I_0: N=800 0.6460, N=1600 0.6481, limit 0.6502, formula 0.6506
I_2/I_0: N=800 0.5299, N=1600 0.5331, limit 0.5362, formula 0.5370
I_3/I_0: N=800 0.4655, N=1600 0.4695, limit 0.4734, formula 0.4744
I_6/I_0: N=800 0.3664, N=1600 0.3720, limit 0.3776, formula 0.3793
alpha from first line ratio (limit) = 0.3498
omega of step 24 at N=1600 = 0.3297 eV
A there: N=800 0.17274, N=1600 0.17361 1/eV
prefactor C: N=800 0.12590, N=1600 0.12604 eV^(-beta)
C*omega^(-alpha) there = 0.18573 1/eV
edge shift: N=1600 -3.962834 eV, Fumi limit -3.967303 eV
beta from edge position, N=1600 = 0.6508
p-channel phase shift from Friedel rest = 0.2874 rad
alpha with p-channel screening = 0.2992
alpha of a passive d-like channel = -0.1018
edge formula with phase shift taken 1 eV above E_F (not the local exponent) = 0.3271
kT at 300 K = 0.02585 eV, kT/filled depth = 0.00369
chain length with spacing = kT: 850 sites
rough inputs: phonon FWHM 0.15 eV, lifetime FWHM 0.03 eV, spin-orbit 0.3 eV
broadened/sharp at 0.1 eV: phonon 1.0348, lifetime 0.9682, thermal 1.0399
broadened/sharp at 1.0 eV: phonon 1.0010, lifetime 0.9972, thermal 1.0005
apparent alpha at 1 eV, spin-orbit pair of pure power laws = 0.4035
all tests passed
```
